**Stable depth of a screw dislocation under a thin stiff coating**

The program tests the force F/E0 = K/d − (1−K²) Σ K^(n−1)/(d+nh) on a screw dislocation at depth d below a coating of thickness h. Here E0 = μ1b²/4π, K = (m−1)/(m+1), m = μ2/μ1 is the ratio of coating to substrate shear modulus, and b is the Burgers vector. It asserts that this image sum agrees with a numerical solution of the boundary conditions for each wavenumber, and that F·d falls steadily through a single zero for four ratios m > 1. It also asserts that a softer coating gives attraction, and a very thick stiff one repulsion, at all sampled depths. A discrete elastic network with an imposed slip cut, for m = 4 and h = 12 cells, has its energy minimum at 13 cells, where the formula gives 13.41. With one core radius calibrated at one depth, the network energies agree with the formulas within 0.001 E0 in the substrate and 0.005 E0 in the coating. For rough values of aluminium under 5 nm of titanium nitride, the output gives a stable depth of 10.3 nm, which a 2 MPa lattice friction widens to a band from about 9 to 12 nm.

## Numerical verification

```python
"""
Screw dislocation under a thin stiff coating: stable depth without applied stress.

Result under test: with substrate modulus mu1, coating modulus mu2 = m*mu1,
coating thickness h, K = (m-1)/(m+1), and depth d below the interface, the force
per length (positive = deeper), in units of E0 = mu1*b^2/(4 pi), is
    F = K/d - (1-K^2) * sum_{n>=1} K^(n-1) / (d + n h).
For m > 1 it has exactly one zero, which is a local minimum of the energy.
b: Burgers vector, r0: core radius, p: depth below the outer surface for a
dislocation inside the coating.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu
from scipy.special import exp1


def contrast(m):
    return (m - 1.0) / (m + 1.0)


def image_numbers(K):
    return np.arange(1, int(40.0 / -np.log(max(abs(K), 0.1))) + 3)


def attraction(d, h, m):
    K = contrast(m)
    n = image_numbers(K)
    return (1 - K**2) * np.sum(K**(n - 1) / (d + n * h))


def force(d, h, m):
    return contrast(m) / d - attraction(d, h, m)


def energy_substrate(d, h, m, r0):
    K = contrast(m)
    n = image_numbers(K)
    far = (1 - K**2) * np.sum(K**(n - 1) * np.log(2 * (d + n * h)))
    return -np.log(r0) - K * np.log(2 * d) + far


def energy_coating(p, h, m, r0):
    K = contrast(m)
    j = image_numbers(K)
    return m * (np.log(2 * p / r0) + np.sum(K**j * np.log(1 - (p / (j * h))**2)))


def stable_depth(h, m):
    return brentq(lambda d: force(d, h, m), 1e-5 * h, 5 * m * h, xtol=1e-12 * h)


# ---- Test: boundary conditions solved numerically for every wavenumber ----
def reflected_amplitude(k, h, m):
    """Unit incident wave; unknowns: reflected wave and two waves in coating."""
    e = np.exp(-k * h)
    matrix = np.array([[1.0, -1.0, -e],      # displacement continuous
                       [-1.0, -m, m * e],    # traction continuous
                       [0.0, e, -1.0]])      # outer surface free
    return np.linalg.solve(matrix, np.array([-1.0, -1.0, 0.0]))[0]


worst_force = 0.0
for m in (0.3, 1.5, 4.0, 9.0):
    for k in (0.01, 0.2, 1.0, 5.0):
        t = np.tanh(k)
        assert abs(reflected_amplitude(k, 1.0, m) - (1 - m*t) / (1 + m*t)) < 1e-10
    for d in (0.2, 1.0, 4.0):
        integral = quad(lambda q: reflected_amplitude(q / (2*d), 1.0, m)
                        * np.exp(-q) / (2*d), 0, 45, limit=200)[0]
        worst_force = max(worst_force, abs(-2 * integral - force(d, 1.0, m)) * d)
assert worst_force < 1e-6

# ---- Test: one zero, monotonic F*d, its end values, and the two controls ----
depths = np.geomspace(1e-4, 1e5, 500)
for m in (1.1, 2.0, 7.0, 30.0):
    scaled = np.array([d * force(d, 1.0, m) for d in depths])
    assert np.all(np.diff(scaled) < 0)
    assert np.sum(np.diff(np.sign(scaled)) != 0) == 1
    assert abs(scaled[0] - contrast(m)) < 1e-2 and abs(scaled[-1] + 1) < 1e-2
assert all(force(d, 1.0, 0.3) < 0 for d in depths)              # softer coating
assert all(force(d, 1e7, 4.0) > 0 for d in np.geomspace(0.01, 1e3, 50))  # thick

# ---- Test: limits of weak and strong contrast ----
x_strong = brentq(lambda x: 2 * x * np.exp(x) * exp1(x) - 1, 0.01, 10)
weak_ratio = stable_depth(1.0, 1.02) / contrast(1.02)
strong_ratio = stable_depth(1.0, 2000.0) / 2000.0
assert abs(weak_ratio - 1) < 0.03          # corrections of order K = 0.01
assert abs(strong_ratio / (x_strong / 2) - 1) < 0.01


# ---- Test: total energy of a discrete elastic network with a slip cut ----
def network_energies(h_rows, m, cut_depths):
    """Half domain (displacement odd across the cut); energies in units of E0.
    Unit cells near the defect, growing cells outside to remove far walls."""
    size = np.concatenate([np.ones(70), 1.06**np.arange(1, 101)])
    N = len(size)
    row = np.arange(N)
    mu = np.where(row < h_rows, m, 1.0)
    index = np.arange(N * N).reshape(N, N)
    g_side = (mu * size)[:, None] / (0.5 * (size[:-1] + size[1:]))[None, :]
    compliance = size / (2 * mu)
    g_down = size[None, :] / (compliance[:-1] + compliance[1:])[:, None]
    a = np.concatenate([index[:, :-1].ravel(), index[:-1].ravel()])
    c = np.concatenate([index[:, 1:].ravel(), index[1:].ravel()])
    g = np.concatenate([g_side.ravel(), g_down.ravel()])
    off = coo_matrix((g, (a, c)), shape=(N*N, N*N)).tocsr()
    off = off + off.T
    diagonal = np.asarray(off.sum(axis=1)).ravel()
    g_cut = mu * size / size[0]
    diagonal[index[:, 0]] += 2 * g_cut
    solver = splu((diags(diagonal) - off).tocsc())
    energies = []
    for D in cut_depths:
        slip = (row < D).astype(float)
        load = np.zeros(N * N)
        load[index[:, 0]] = g_cut * slip
        w = solver.solve(load)[index[:, 0]]
        energies.append(4 * np.pi * 0.5 * np.sum(g_cut * slip * (slip - 2 * w)))
    return np.array(energies)


rows_h, m_net = 12, 4.0
sub_rows = np.arange(4, 51)
coat_rows = np.arange(4, 9)
net = network_energies(rows_h, m_net, np.concatenate([rows_h + sub_rows, coat_rows]))
net_sub, net_coat = net[:len(sub_rows)], net[len(sub_rows):]
ref = int(np.where(sub_rows == 20)[0][0])
r0_net = np.exp(energy_substrate(20.0, rows_h, m_net, 1.0) - net_sub[ref])
formula_sub = np.array([energy_substrate(d, rows_h, m_net, r0_net) for d in sub_rows])
formula_coat = np.array([energy_coating(p, rows_h, m_net, r0_net) for p in coat_rows])
dev_sub = np.max(np.abs(net_sub - formula_sub))
dev_coat = np.max(np.abs(net_coat - formula_coat))
net_minimum = sub_rows[np.argmin(net_sub)]
net_predicted = stable_depth(rows_h, m_net)
# cell size is finite: corrections scale as (cell / image distance)^2
assert dev_sub < 0.03, dev_sub
assert dev_coat < 0.10, dev_coat
assert abs(net_minimum - net_predicted) <= 1.0

# ---- Test: biaxial stress and the Peach-Koehler force on a screw ----
line = np.array([np.cos(0.5), np.sin(0.5), 0.0])
assert np.allclose(np.cross(np.diag([1.0, 1.0, 0.0]) @ line, line), 0)
assert np.linalg.norm(np.cross(np.diag([1.0, 0.5, 0.0]) @ line, line)) > 0.1

# ---- Worked example: rough values, aluminium under titanium nitride ----
mu1, mu2 = 26.0, 180.0          # GPa
b, h = 0.286, 5.0               # nm
friction = 2.0                  # MPa, rough lattice friction
temperature = 300.0             # K
sin_plane = np.sqrt(2.0 / 3.0)  # {111} plane against a (001) surface
m = mu2 / mu1
K = contrast(m)
E0 = mu1 * 1e9 * (b * 1e-9)**2 / (4 * np.pi) / const.e * 1e-9   # eV/nm
S0 = mu1 * 1e3 * b / (4 * np.pi)                                # MPa nm
d_eq = stable_depth(h, m)
step = 1e-4 * d_eq
slope = (force(d_eq + step, h, m) - force(d_eq - step, h, m)) / (2 * step)
energy_slope = (energy_substrate(8 + step, h, m, b)
                - energy_substrate(8 - step, h, m, b)) / (2 * step)
assert abs(energy_slope + force(8.0, h, m)) < 1e-6
assert slope < 0
k_wave = np.arctanh(1 / m) / h


def resolved(d):
    return S0 * sin_plane * force(d, h, m)


scan = np.geomspace(d_eq, 100 * d_eq, 4000)
values = np.array([resolved(d) for d in scan])
d_peak, peak = scan[np.argmin(values)], -values.min()
band_low = brentq(lambda d: resolved(d) - friction, 0.02 * d_eq, d_eq)
band_high = brentq(lambda d: resolved(d) + friction, d_eq, d_peak)
capture = brentq(lambda d: resolved(d) + friction, d_peak, 1e5)

barriers = []
for r0 in (b, b / 4):
    p_grid = np.linspace(r0, h - r0, 2000)
    e_grid = np.array([energy_coating(p, h, m, r0) for p in p_grid])
    e_min = energy_substrate(d_eq, h, m, r0)
    assert 0 < np.argmax(e_grid) < len(p_grid) - 1 and e_grid.max() > e_min > 0
    barriers.append((r0, p_grid[np.argmax(e_grid)], E0 * e_min,
                     E0 * (e_grid.max() - e_min)))

# thermal wandering of an elastic line in the harmonic trap, along the slip plane
kT = const.k * temperature / const.e
tension = 2 * np.pi * E0                     # mu1 b^2 / 2, rough line tension
spring = -E0 * slope * sin_plane**2          # eV/nm^3
variance = kT / (2 * np.sqrt(tension * spring))
corr = np.sqrt(tension / spring)
cell, beads = corr / 30, 901
chain = np.diag(np.full(beads, 2 * tension / cell + spring * cell))
chain -= np.diag(np.full(beads - 1, tension / cell), 1)
chain -= np.diag(np.full(beads - 1, tension / cell), -1)
unit = np.zeros(beads)
unit[beads // 2] = 1.0
assert abs(kT * np.linalg.solve(chain, unit)[beads // 2] / variance - 1) < 2e-3
rms_depth = sin_plane * np.sqrt(variance)

print(f"substrate modulus {mu1:.0f} GPa, coating modulus {mu2:.0f} GPa")
print(f"Burgers vector {b:.3f} nm, coating thickness {h:.1f} nm")
print(f"modulus ratio m = {m:.3f}, contrast K = {K:.4f}, 1-K^2 = {1-K**2:.4f}")
print(f"energy unit E0 = {E0:.4f} eV/nm, stress unit mu1*b/(4 pi) = {S0:.1f} MPa nm")
for n in (1, 2, 3):
    print(f"image {n} behind the surface: strength {-(1-K**2)*K**(n-1):.4f} b")
print(f"reflection changes sign at k*h = {k_wave*h:.4f}, "
      f"wavelength {2*np.pi/k_wave:.1f} nm")
print(f"stable depth below interface = {d_eq:.3f} nm = {d_eq/h:.4f} h "
      f"= {d_eq/b:.1f} b")
print("depth nm | repulsion MPa | attraction MPa | net F/b MPa (positive = deeper)")
for d in (1.0, 3.0, d_eq, 20.0, 50.0, 200.0):
    print(f"{d:8.2f} | {S0*K/d:8.2f} | {S0*attraction(d, h, m):8.2f} | "
          f"{S0*force(d, h, m):8.2f}")
print("stable depth / h for modulus ratios:")
for ratio in (1.2, 2.0, 4.0, 10.0, 50.0):
    print(f"  m = {ratio:5.1f}: d*/h = {stable_depth(1.0, ratio):.4f}, "
          f"K = {contrast(ratio):.4f}")
print(f"strong contrast: x = {x_strong:.4f}, d*/(h m) -> {x_strong/2:.4f}, "
      f"at m = 2000: {strong_ratio:.4f}")
print(f"weak contrast: d*/(K h) at m = 1.02: {weak_ratio:.4f}")
print(f"slip-plane factor sin(theta) = {sin_plane:.4f}")
print(f"largest resolved inward stress withstood = {peak:.2f} MPa "
      f"at depth {d_peak:.1f} nm")
print(f"friction {friction:.1f} MPa: rest band {band_low:.2f} to {band_high:.2f} nm")
print(f"friction {friction:.1f} MPa: outer capture limit {capture:.0f} nm")
for r0, p_top, e_min, barrier in barriers:
    print(f"core radius {r0:.4f} nm: energy at d* {e_min:.2f} eV/nm, "
          f"exit barrier {barrier:.1f} eV/nm")
    print(f"  barrier top {p_top:.2f} nm below the outer surface")
print(f"line tension {tension:.2f} eV/nm, trap stiffness {spring:.5f} eV/nm^3")
print(f"thermal energy at {temperature:.0f} K = {kT:.5f} eV, "
      f"correlation length {corr:.1f} nm")
print(f"thermal rms change of depth = {rms_depth:.3f} nm")
print(f"d* for coating modulus -20% / +20%: {stable_depth(h, 0.8*m):.2f} / "
      f"{stable_depth(h, 1.2*m):.2f} nm")
print(f"d* for substrate modulus -10% / +10%: {stable_depth(h, m/0.9):.2f} / "
      f"{stable_depth(h, m/1.1):.2f} nm")
print(f"Fourier test: largest error of F*d/E0 = {worst_force:.1e}")
print(f"network test (m = {m_net:.0f}, h = {rows_h} cells): minimum at "
      f"{net_minimum} cells, formula {net_predicted:.2f} cells")
print(f"network core radius {r0_net:.4f} cells; largest energy deviation: "
      f"substrate {dev_sub:.4f} E0, coating {dev_coat:.4f} E0")
print("all tests passed")
```

Printed output:

```
substrate modulus 26 GPa, coating modulus 180 GPa
Burgers vector 0.286 nm, coating thickness 5.0 nm
modulus ratio m = 6.923, contrast K = 0.7476, 1-K^2 = 0.4411
energy unit E0 = 1.0563 eV/nm, stress unit mu1*b/(4 pi) = 591.7 MPa nm
image 1 behind the surface: strength -0.4411 b
image 2 behind the surface: strength -0.3298 b
image 3 behind the surface: strength -0.2465 b
reflection changes sign at k*h = 0.1455, wavelength 216.0 nm
stable depth below interface = 10.251 nm = 2.0503 h = 35.8 b
depth nm | repulsion MPa | attraction MPa | net F/b MPa (positive = deeper)
    1.00 |   442.37 |    84.51 |   357.85
    3.00 |   147.46 |    68.93 |    78.52
   10.25 |    43.15 |    43.15 |     0.00
   20.00 |    22.12 |    29.58 |    -7.46
   50.00 |     8.85 |    15.50 |    -6.65
  200.00 |     2.21 |     4.73 |    -2.52
stable depth / h for modulus ratios:
  m =   1.2: d*/h = 0.0956, K = 0.0909
  m =   2.0: d*/h = 0.4244, K = 0.3333
  m =   4.0: d*/h = 1.1174, K = 0.6000
  m =  10.0: d*/h = 3.0073, K = 0.8182
  m =  50.0: d*/h = 15.2427, K = 0.9608
strong contrast: x = 0.6101, d*/(h m) -> 0.3050, at m = 2000: 0.3050
weak contrast: d*/(K h) at m = 1.02: 1.0050
slip-plane factor sin(theta) = 0.8165
largest resolved inward stress withstood = 6.47 MPa at depth 26.6 nm
friction 2.0 MPa: rest band 9.25 to 11.66 nm
friction 2.0 MPa: outer capture limit 207 nm
core radius 0.2860 nm: energy at d* 6.27 eV/nm, exit barrier 12.9 eV/nm
  barrier top 2.98 nm below the outer surface
core radius 0.0715 nm: energy at d* 7.73 eV/nm, exit barrier 21.6 eV/nm
  barrier top 2.98 nm below the outer surface
line tension 6.64 eV/nm, trap stiffness 0.00250 eV/nm^3
thermal energy at 300 K = 0.02585 eV, correlation length 51.5 nm
thermal rms change of depth = 0.259 nm
d* for coating modulus -20% / +20%: 8.07 / 12.41 nm
d* for substrate modulus -10% / +10%: 11.45 / 9.26 nm
Fourier test: largest error of F*d/E0 = 5.6e-16
network test (m = 4, h = 12 cells): minimum at 13 cells, formula 13.41 cells
network core radius 0.1986 cells; largest energy deviation: substrate 0.0009 E0, coating 0.0042 E0
all tests passed
```
